**Diffusion on a chain with Gaussian random barriers**

For equal site energies and independent Gaussian barriers, the long-time diffusivity of a chain is D = D0 exp[-s²/(2 kB² T²)], with D0 = a² ν exp(-E0/kB T). Here a is the site spacing, ν the attempt frequency, E0 the mean barrier and s the barrier standard deviation. The program asserts the Gaussian average by quadrature, the ring formula by the full master equation and by the decay of a long density wave, and the final factor by solving long random rings. It also asserts the apparent Arrhenius energy, the series law for a film and its scatter, and the effect of unequal site energies. For rough parameters of O2 in amorphous silica at 1000 °C, the output gives D/D0 = 0.393 and an apparent energy of 1.31 eV for a mean barrier of 1.10 eV. Solved random networks with the same barrier spread give D/D0 of about 1.0 on a square lattice and 1.3 on a cubic one, so with independently drawn barriers the chain's reduction does not carry over to these two lattices, and neither does its rise in apparent energy. The output also sizes finite thickness, truncated tails and tunnelling.

## Program and output

```python
# Result under test: on a chain with equal site energies and Gaussian barriers
# (mean E0, standard deviation s), the long-time diffusivity is
#     D = D0 * exp(-s^2 / (2 kB^2 T^2)),   D0 = a^2 * nu * exp(-E0 / (kB T)).
# a: site spacing, nu: attempt frequency, one rate per bond and direction,
# W = nu exp(-E/kB T), and <x^2> = 2 D t.
# Reduced units in the tests: length a, rate W0 = nu exp(-E0/kB T),
# energy kB T; sigma = s/(kB T), so a bond rate is exp(-sigma*z), z normal.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.stats import norm
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve

rng = np.random.default_rng(12345)
kB = const.k / const.e                 # eV/K
h_eV = const.h / const.e               # eV s

# Rough round parameters: O2 in amorphous silica, dry oxidation
E0, s, s_site = 1.1, 0.15, 0.05        # eV
a_nm, nu, film_nm = 0.4, 1.0e12, 20.0  # nm, 1/s, nm
T = 1000.0 + const.zero_Celsius        # K
kT = kB * T
sigma = s / kT
factor = np.exp(-sigma**2 / 2)
W0 = nu * np.exp(-E0 / kT)
a_cm = a_nm * 1e-7
D0 = a_cm**2 * W0
D = D0 * factor

z_grid = np.linspace(-12, 12, 4801)
z_weight = norm.pdf(z_grid) * (z_grid[1] - z_grid[0])


def gauss_mean(values):
    """Average over a standard normal variable by quadrature."""
    return float(np.sum(z_weight * values))


# --- Gaussian average, dominant barrier and local Arrhenius slope ---
def lnD_quadrature(beta):
    """ln(D/(a^2 nu)) from the averaged inverse rate, beta in 1/eV."""
    return -np.log(gauss_mean(np.exp(beta * (E0 + s * z_grid))))


beta = 1 / kT
assert abs(np.exp(lnD_quadrature(beta) + beta * E0) / factor - 1) < 1e-9
boltz = np.exp(sigma * z_grid)
E_dom = gauss_mean((E0 + s * z_grid) * boltz) / gauss_mean(boltz)
width_dom = np.sqrt(gauss_mean((E0 + s * z_grid - E_dom)**2 * boltz)
                    / gauss_mean(boltz))
db = 1e-3 * beta
E_app = -(lnD_quadrature(beta + db) - lnD_quadrature(beta - db)) / (2 * db)
assert abs(E_dom - (E0 + s**2 / kT)) < 1e-8
assert abs(width_dom - s) < 1e-8
assert abs(E_app - (E0 + s**2 / kT)) < 1e-6
prefactor_gain = np.exp(lnD_quadrature(beta) + beta * E_app)
assert abs(prefactor_gain / np.exp(sigma**2 / 2) - 1) < 1e-5

# --- Mean-square displacement from the full master equation on a ring ---
n = 1200
W = np.exp(-sigma * rng.standard_normal(n))    # W[i] joins i and i+1
G = np.zeros((n, n))
i = np.arange(n)
j = (i + 1) % n
G[i, j] = W
G[j, i] = W
G[i, i] = -(W + np.roll(W, 1))
rate_eig, modes = np.linalg.eigh(G)
D_ring = 1 / np.mean(1 / W)
step = i[:, None] - i[None, :]
dx = (step + n // 2) % n - n // 2              # shortest way round
winding = (step - dx) // n
y = np.concatenate(([0.0], np.cumsum(D_ring / W)[:-1]))
dy = y[:, None] - y[None, :] - n * winding     # stretched displacement
t_late = 1800 / factor
times = [1e-4, 1.0, 100.0, t_late, 2 * t_late]
msd_x, msd_y = [], []
for t in times:
    P = (modes * np.exp(rate_eig * t)) @ modes.T
    msd_x.append(np.sum(P * dx**2) / n)
    msd_y.append(np.sum(P * dy**2) / n)
D_running = np.array(msd_x) / (2 * np.array(times))
for t, m in zip(times, msd_y):                 # exact at every time
    assert abs(m / (2 * D_ring * t) - 1) < 1e-3
assert abs(D_running[0] / np.mean(W) - 1) < 0.02
assert np.all(np.diff(D_running) < 0)
late_slope = (msd_x[4] - msd_x[3]) / (2 * t_late)
# finite time leaves a correction of several percent, falling as t^(-1/2)
assert abs(late_slope / D_ring - 1) < 0.15
short_gain = gauss_mean(np.exp(-sigma * z_grid))
assert abs(short_gain * factor - 1) < 1e-9


# --- Decay of a long density wave, with and without site disorder ---
def wave_diffusivity(saddle, site, phase=0.01):
    """D from the slowest decay rate; energies in units of kB T."""
    m = len(site)
    k, nxt = np.arange(m), (np.arange(m) + 1) % m
    H = np.zeros((m, m), complex)
    H[k, k] = np.exp(site) * (np.exp(-saddle) + np.exp(-np.roll(saddle, 1)))
    hop = -np.exp(-saddle + (site + site[nxt]) / 2 + 1j * phase / m)
    H[k, nxt] = hop
    H[nxt, k] = hop.conj()
    return np.linalg.eigvalsh(H)[0] / (phase / m)**2


for site_spread in (0.0, s_site / kT, 1.0):
    saddle = sigma * rng.standard_normal(60)
    site = site_spread * rng.standard_normal(60)
    formula = 1 / (np.mean(np.exp(-site)) * np.mean(np.exp(saddle)))
    assert abs(wave_diffusivity(saddle, site) / formula - 1) < 1e-3
site_factor = 1 / gauss_mean(np.exp(-s_site / kT * z_grid))
assert abs(site_factor / np.exp(-(s_site / kT)**2 / 2) - 1) < 1e-9


# --- Random networks in one, two and three dimensions ---
def network_diffusivity(shape):
    """Long-time D/D0 of one periodic lattice, by solving its flow."""
    nodes = np.arange(np.prod(shape)).reshape(shape)
    m, dim = nodes.size, len(shape)
    start = np.tile(nodes.ravel(), dim)
    end = np.concatenate([np.roll(nodes, -1, ax).ravel()
                          for ax in range(dim)])
    b = np.arange(m * dim)
    one = np.ones(m * dim)
    diff = sp.csr_matrix((np.concatenate([one, -one]),
                          (np.concatenate([b, b]),
                           np.concatenate([end, start]))), (m * dim, m))
    rates = np.exp(-sigma * rng.standard_normal(m * dim))
    pull = np.zeros(m * dim)
    pull[:m] = 1.0                             # unit gradient along axis 0
    reduced = diff[:, 1:]                      # one node fixes the zero
    A = (reduced.T @ sp.diags(rates) @ reduced).tocsc()
    u = spsolve(A, -(reduced.T @ (rates * pull)),
                permc_spec="MMD_AT_PLUS_A")
    return float(np.sum(pull * rates * (pull + reduced @ u)) / m)


# equal rings in series: their resistances are averaged
net1 = 1 / np.mean([1 / network_diffusivity((20000,)) for _ in range(20)])
net2 = np.mean([network_diffusivity((40, 40)) for _ in range(8)])
net3 = np.mean([network_diffusivity((12, 12, 12)) for _ in range(8)])


def effective_medium(dim):
    """Effective-medium estimate of D/D0 for a cubic-type lattice."""
    w = np.exp(-sigma * z_grid)

    def balance(ln_g):
        g = np.exp(ln_g)
        return gauss_mean((w - g) / (w + (dim - 1) * g))
    return float(np.exp(brentq(balance, -5, 5)))


ema3 = effective_medium(3)
assert abs(net1 / factor - 1) < 0.03           # sampling error near 0.4 %
assert abs(net2 - 1) < 0.06                    # sampling error 1 to 2 %
assert abs(net3 / ema3 - 1) < 0.08             # sampling and EMA error
assert net3 > 1.1 and ema3 > 1.1

# --- Finite film: steady flux and scatter between single paths ---
n_film = int(round(film_nm / a_nm))
Wf = np.exp(-sigma * rng.standard_normal(n_film))
A = np.diag(Wf[:-1] + Wf[1:]) - np.diag(Wf[1:-1], 1) - np.diag(Wf[1:-1], -1)
source = np.zeros(n_film - 1)
source[0] = Wf[0]                              # occupation 1 left, 0 right
occupation = np.linalg.solve(A, source)
flux = Wf[0] * (1 - occupation[0])
assert abs(flux * np.sum(1 / Wf) - 1) < 1e-8
resist = factor * np.mean(
    np.exp(sigma * rng.standard_normal((40000, n_film))), axis=1)
scatter = np.sqrt((np.exp(sigma**2) - 1) / n_film)
assert abs(np.std(resist) / scatter - 1) < 0.08  # heavy-tailed sampling
film_low, film_mid, film_high = np.percentile(1 / resist, [16, 50, 84])
film_mean = np.mean(1 / resist)
assert film_mean > 1


# --- Cut-off tails, low barriers and tunnelling ---
def cut_factor(z_low, z_high):
    """D/D0 when only barriers between the two limits occur."""
    top = quad(norm.pdf, z_low, z_high, epsabs=1e-13)[0]
    bottom = quad(lambda z: norm.pdf(z) * np.exp(sigma * z),
                  z_low, z_high, epsabs=1e-13)[0]
    return top / bottom


positive_only = cut_factor(-E0 / s, 12)
assert abs(positive_only / factor - 1) < 1e-6
cut2 = cut_factor(-2, 2)
p_negative = norm.cdf(-E0 / s)
p_low = norm.cdf((3 * kT - E0) / s)
# parabolic barrier top whose frequency equals nu: thermal average of
# the transmission, relative to classical passage
q = h_eV * nu / kT
tunnel = 2 * q * quad(lambda v: np.sinh(q * v) / (1 + np.exp(2 * np.pi * v)),
                      0, 10, epsabs=1e-14)[0]
assert abs(tunnel / (q**2 / 24) - 1) < 0.01

print("INPUTS (rough: O2 in amorphous silica)")
print(f"mean barrier E0 = {E0:.2f} eV")
print(f"barrier standard deviation s = {s:.2f} eV")
print(f"site spacing a = {a_nm:.2f} nm")
print(f"attempt frequency nu = {nu:.1e} 1/s")
print(f"temperature T = {T:.2f} K")
print(f"film thickness = {film_nm:.1f} nm, bonds = {n_film}")
print("MAIN RESULT")
print(f"kB T = {kT:.5f} eV")
print(f"s/(kB T) = {sigma:.4f}")
print(f"rate at mean barrier W0 = {W0:.3e} 1/s")
print(f"mean-barrier diffusivity D0 = {D0:.3e} cm2/s")
print(f"reduction factor D/D0 = {factor:.4f}")
print(f"long-time diffusivity D = {D:.3e} cm2/s")
print(f"                        = {D * 1e14:.3e} nm2/s")
print(f"short-time factor <W>/W0 = {short_gain:.4f}")
print(f"dominant barrier = apparent energy = {E_app:.4f} eV")
print(f"width of dominant barriers = {width_dom:.4f} eV")
print(f"bare prefactor a^2 nu = {a_cm**2 * nu:.3e} cm2/s")
print(f"tangent prefactor / (a^2 nu) = {prefactor_gain:.4f}")
print("TEMPERATURE: T (C), D/D0, D (cm2/s), apparent energy (eV)")
for celsius in (800.0, 1000.0, 1200.0):
    kt = kB * (celsius + const.zero_Celsius)
    f = np.exp(-(s / kt)**2 / 2)
    print(f"{celsius:.0f}  {f:.4f}  "
          f"{a_cm**2 * nu * np.exp(-E0 / kt) * f:.3e}  {E0 + s**2 / kt:.4f}")
print("MASTER EQUATION, one ring of 1200 bonds")
print(f"ring: mean W/W0 = {np.mean(W):.4f}, 1/mean(W0/W) = {D_ring:.4f}")
print("time (1/W0), time (s), <x^2>/(2t) in units of D0")
for t, d in zip(times, D_running):
    print(f"{t:.4g}  {t / W0:.3e}  {d:.4f}")
print(f"late slope / ring formula = {late_slope / D_ring:.4f}")
print("DIMENSION: D/D0 from solved random networks")
print(f"chain = {net1:.4f}")
print(f"square lattice = {net2:.3f}")
print(f"cubic lattice = {net3:.3f}")
print(f"cubic lattice, effective medium = {ema3:.3f}")
print("OTHER NEGLECTED EFFECTS")
print(f"film: relative scatter of path resistance = {scatter:.3f}")
print(f"film: mean D_film/D = {film_mean:.3f}")
print(f"film: 16, 50, 84 % points of D_film/D = "
      f"{film_low:.2f}, {film_mid:.2f}, {film_high:.2f}")
print(f"site-energy spread {s_site:.2f} eV: extra factor = {site_factor:.4f}")
print(f"barriers cut at E0 +- 2s: D/D0 = {cut2:.4f}")
print(f"probability of a negative barrier = {p_negative:.1e}")
print(f"probability of a barrier below 3 kB T = {p_low:.1e}")
print(f"tunnelling: relative rate increase = {tunnel:.1e}")
print("all tests passed")
```

Printed output:

```
INPUTS (rough: O2 in amorphous silica)
mean barrier E0 = 1.10 eV
barrier standard deviation s = 0.15 eV
site spacing a = 0.40 nm
attempt frequency nu = 1.0e+12 1/s
temperature T = 1273.15 K
film thickness = 20.0 nm, bonds = 50
MAIN RESULT
kB T = 0.10971 eV
s/(kB T) = 1.3672
rate at mean barrier W0 = 4.422e+07 1/s
mean-barrier diffusivity D0 = 7.076e-08 cm2/s
reduction factor D/D0 = 0.3927
long-time diffusivity D = 2.779e-08 cm2/s
                        = 2.779e+06 nm2/s
short-time factor <W>/W0 = 2.5463
dominant barrier = apparent energy = 1.3051 eV
width of dominant barriers = 0.1500 eV
bare prefactor a^2 nu = 1.600e-03 cm2/s
tangent prefactor / (a^2 nu) = 2.5463
TEMPERATURE: T (C), D/D0, D (cm2/s), apparent energy (eV)
800  0.2683  2.930e-09  1.3433
1000  0.3927  2.779e-08  1.3051
1200  0.4975  1.373e-07  1.2772
MASTER EQUATION, one ring of 1200 bonds
ring: mean W/W0 = 2.4881, 1/mean(W0/W) = 0.3646
time (1/W0), time (s), <x^2>/(2t) in units of D0
0.0001  2.261e-12  2.4856
1  2.261e-08  0.9864
100  2.261e-06  0.4838
4583  1.036e-04  0.3871
9167  2.073e-04  0.3806
late slope / ring formula = 1.0262
DIMENSION: D/D0 from solved random networks
chain = 0.3923
square lattice = 1.013
cubic lattice = 1.291
cubic lattice, effective medium = 1.273
OTHER NEGLECTED EFFECTS
film: relative scatter of path resistance = 0.331
film: mean D_film/D = 1.091
film: 16, 50, 84 % points of D_film/D = 0.79, 1.06, 1.39
site-energy spread 0.05 eV: extra factor = 0.9014
barriers cut at E0 +- 2s: D/D0 = 0.5092
probability of a negative barrier = 1.1e-13
probability of a barrier below 3 kB T = 1.4e-07
tunnelling: relative rate increase = 5.9e-05
all tests passed
```
